# Linewidth reduction by detuned loading in a dispersive-mirror diode laser

## What dimensions and symmetry fix

A diode laser has a gain section with round-trip time $\tau$, a fixed mirror, and an end mirror of amplitude reflectivity $r(\omega)=|r|e^{i\phi}$. Fields vary as $e^{-i\omega t}$, so that $\phi'=d\phi/d\omega$ is a delay. For slow fluctuations the mirror enters through the first derivative of $\ln r$, which contains two times, $\phi'$ and $\rho'=d\ln|r|/d\omega$. Carrier decay and saturation bring in further rates, but the derivation will show that they drop out of the long-time phase diffusion. The linewidth, divided by that of a laser with a nondispersive mirror of the same $|r|$, then depends only on

$$A=\frac{\phi'}{\tau},\qquad b=\frac{\rho'}{\tau},\qquad \alpha ,$$

where $\alpha$ is the linewidth-enhancement factor, positive when the index falls as the gain rises.

Complex conjugation of the slow field mirrors the spectrum about the laser line. It leaves the delay unchanged, reverses $b$ and $\alpha$, and leaves the linewidth unchanged. A term linear in $b$ must therefore be odd in $\alpha$; the simplest is $\alpha b$. The derivation must supply its coefficient and sign.

Atomic units are used in the algebra, so a photon has energy $\omega$. The numbers are in device units.

## Simple case: a fixed mirror

Let the gain section have length $L$, power gain $g$ and internal loss $\alpha_i$ per length, index $n$ and group velocity $v_g$, with $\tau=2L/v_g$. The field reproduces itself after one round trip when

$$r_1 r\,\exp\!\left[2i\omega nL/c+(g-\alpha_i)L\right]=1 .$$

The amplitude grows at half the power gain over a path $2L$, which gives $(g-\alpha_i)L$. With carrier density $\mathcal N$, define

$$\alpha=-\frac{2\omega}{c}\,\frac{\partial n/\partial \mathcal N}{\partial g/\partial \mathcal N}.$$

A gain change $\delta g$ then changes the round-trip phase by $2\omega L\,\delta n/c=-\alpha L\,\delta g$, and the whole exponent by $(1-i\alpha)L\,\delta g$.

Write the forward field just inside the fixed mirror as $a(t)e^{-i\omega_0t}$, with $\omega_0$ the steady laser frequency. Let $\xi$ be the spontaneous field added in a round trip. For small changes,

$$a(t+\tau)=[1+(1-i\alpha)L\,\delta g]\,a(t)+\xi .$$

For slow changes $a(t+\tau)\approx a+\tau\dot a$. With $a\propto e^{u+i\theta}$ and $f=\xi/a=f_r+if_i$,

$$\tau(\dot u+i\dot\theta)=(1-i\alpha)L\,\delta g+f .$$

The real part gives $L\,\delta g=\tau\dot u-f_r$. Inserting this in the imaginary part gives

$$\tau(\dot\theta+\alpha\dot u)=f_i+\alpha f_r .$$

Saturation keeps $u$ bounded, so its derivative adds no phase diffusion at long times. What remains is $\dot\theta=(f_i+\alpha f_r)/\tau$. If the two noise parts are independent and equally strong, the diffusion is proportional to $1+\alpha^2$. In the limit $\alpha=0$ only the directly added phase noise survives.

## The absolute width

Normalize $|a|^2$ to the forward photon flux $\Phi$, and let $N$ be the spontaneous photon number per mode added in one round trip. The complex noise $f$ has spectral density $N/\Phi$, half in each part. The phase variance after time $t$ is $Dt$, with

$$D=\frac{(1+\alpha^2)N}{2\tau^2\Phi}.$$

Gaussian phase noise gives the coherence $e^{-D|t|/2}$. Its Fourier transform is a Lorentzian of half-width $D/2$ in angular frequency. The full width in ordinary frequency is $D/2\pi$:

$$\Delta\nu_0=\frac{(1+\alpha^2)N}{4\pi\tau^2\Phi}.$$

To find $N$, put $\gamma=g-\alpha_i$, $G=e^{\gamma L}$, $R_1=|r_1|^2$ and $R_2=|r(\omega_0)|^2$. A slice $dz$ emits $n_{sp}g\,dz$ photons per mode in each direction, where $n_{sp}$ is the population-inversion factor. Following both waves back to the reference plane gives

$$N=n_{sp}gR_1\int_0^L\!\left[e^{\gamma(L-z)}R_2G+e^{\gamma z}\right]dz
=\frac{n_{sp}g}{\gamma}R_1(G-1)(R_2G+1).$$

Threshold requires $R_1R_2G^2=1$, so $R_1R_2G=1/G$ and

$$N=\frac{n_{sp}g}{\gamma}(G-1)\left(\frac1G+R_1\right),\qquad G=\frac1{\sqrt{R_1R_2}} .$$

**Limit without internal loss.** Here $\gamma=g$. The photon number in the section is

$$I=\frac{\Phi}{v_g}\int_0^L\!\left(e^{gz}+\frac{e^{-gz}}{R_1}\right)dz
=\frac{\Phi(G-1)}{v_gg}\left(1+\frac1{R_1G}\right).$$

Let $R_{sp}=n_{sp}v_gg$ be the spontaneous rate into the mode. Using $\tau v_gg=2\ln G$ and $1/G=\sqrt{R_1R_2}$,

$$\Delta\nu_0=K\frac{R_{sp}(1+\alpha^2)}{4\pi I},\qquad
K=\left[\frac{(\sqrt{R_1}+\sqrt{R_2})(G-1)}{2\ln G}\right]^2 .$$

This is the Schawlow–Townes–Henry width with the longitudinal Petermann factor $K$. As both reflectivities approach one, $K\to1$. For $R_1=0.30$ and $R_2=0.276$, $K=1.137$.

## General case: a dispersive mirror

A field component at $\omega_0+\Omega$ sees, to first order,

$$\frac{r(\omega_0+\Omega)}{r(\omega_0)}\approx1+\Omega(\rho'+i\phi').$$

On $e^{-i\Omega t}$, multiplication by $\Omega$ is the operation $i\,d/dt$. The reflected slow field is therefore proportional to

$$a+i(\rho'+i\phi')\dot a=a-(\phi'-i\rho')\dot a .$$

The real delay $\phi'$ makes the field late. The amplitude slope $\rho'$ turns a frequency change into an amplitude change. Putting this field in the round trip, and dropping products of small quantities,

$$\tau(1+A-ib)(\dot u+i\dot\theta)=(1-i\alpha)L\,\delta g+f .$$

Its real and imaginary parts are

$$\tau[(1+A)\dot u+b\dot\theta]=L\,\delta g+f_r,$$
$$\tau[(1+A)\dot\theta-b\dot u]=-\alpha L\,\delta g+f_i .$$

Multiply the first by $\alpha$ and add the second. The gain cancels:

$$\tau\left\{F\dot\theta+[\alpha(1+A)-b]\dot u\right\}=f_i+\alpha f_r,$$
$$F=1+A+B,\qquad B=\alpha b=\frac{\alpha}{\tau}\frac{d\ln|r|}{d\omega}.$$

The carrier equation was not used. If the amplitude is stable, the $\dot u$ term again drops out at long times, and $\dot\theta=(f_i+\alpha f_r)/(\tau F)$. The noise variance is divided by $F^2$, so

$$\boxed{\Delta\nu=\frac{\Delta\nu_0}{F^2}}$$

The comparison holds $|r|$, the gain section and the power leaving the fixed facet constant. These fix $N$ and $\Phi$, so only $F$ changes.

**Limit of pure delay.** With $b=0$, $F=(\tau+\phi')/\tau$. The same kick per round trip is spread over a longer time.

**Sign of the loading term.** Suppose the frequency rises on the red flank of a reflection peak, where $\rho'>0$. The reflectivity rises and the required gain falls. The index then rises and pulls the frequency back. Thus $B>0$. On the blue flank the feedback has the opposite sign.

## When the narrowing fails

The amplitude must be stable. Let slow, weak saturation act as $L\,\delta g=-su$, with $s>0$. Without noise,

$$\tau\dot u=-su\,\mathrm{Re}\frac{1-i\alpha}{1+A-ib}
=-\frac{sF}{(1+A)^2+b^2}\,u .$$

The second form follows on multiplying numerator and denominator by $1+A+ib$, since the real part of $(1-i\alpha)(1+A+ib)$ is $1+A+\alpha b=F$. In this model $F<0$ makes the amplitude error grow. Near $F=0$ the linear linewidth formula diverges and small-fluctuation theory fails. Positive $F$ does not guarantee stability when the carriers or the mirror respond with appreciable lag. In particular, red detuning weakens the damping of the relaxation oscillation, and a detuning somewhat beyond the maximum of $F$ can leave it undamped while $F$ is still positive. The chip example below assumes a stable operating point.

A round-trip simulation tests these results without the slow-field expansion. Its mirror is a recursive filter with one lap per gain-section round trip and transfer function

$$H(\Omega)=\frac{1-p_s}{1-p_se^{i\Omega\tau}} .$$

At $\Omega=0$, $d\ln H/d\Omega=i\tau p_s/(1-p_s)$. Hence $A=\mathrm{Re}[p_s/(1-p_s)]$ and $b=-\mathrm{Im}[p_s/(1-p_s)]$. With $\alpha=4$, 4000 lasers were followed for 4000 round trips after a settling time of 500, with complex noise variance $10^{-6}$ per trip:

- $p_s=0$ (fixed mirror): $F=1$, simulated over predicted diffusion 0.960;
- $p_s=0.8e^{-0.17i}$ (red flank): $F=11.94$, ratio 1.009;
- $p_s=0.5e^{0.15i}$ (blue flank): $F=0.791$, ratio 0.995.

The sampling error of each variance is about 2.2%. In this sample the blue-flank laser diffuses 1.66 times as fast as the fixed-mirror one; the formula gives 1.60, which agrees within the sampling error. A noiseless run with $p_s=0.5e^{0.4i}$ and $s=0.01$ has $F=-0.728$. Its amplitude error grows at 0.00236 per trip, against 0.00239 from the formula.

## A ring as the dispersive mirror

Let the end mirror be a loop containing an add-drop ring. Its reflected field crosses the ring once and passive guides of total delay $\tau_p$. With ring lap time $\tau_r$, lap amplitude factor $p$ and $\psi=(\omega-\omega_r)\tau_r$,

$$r\propto e^{i\omega\tau_p}\frac{e^{i\psi/2}}{1-pe^{i\psi}} .$$

The factor $e^{i\psi/2}$ is the half lap from input to drop port. Differentiation gives

$$\frac{d\ln r}{d\omega}=i\tau_p+i\tau_r\left(\frac12+w\right),\qquad
w=\frac{z}{1-z},\quad z=pe^{i\psi}.$$

Its real part is $\rho'=-\tau_r\,\mathrm{Im}\,w$, so

$$F=1+\frac{\tau_p}{\tau}+\frac{\tau_r}{\tau}\left[\frac12+\mathrm{Re}\,w-\alpha\,\mathrm{Im}\,w\right].$$

To maximize this, use $z=w/(1+w)$ and $|z|=p$. Then $|w|^2=p^2|1+w|^2$, or

$$(1-p^2)|w|^2-2p^2\,\mathrm{Re}\,w=p^2 .$$

Dividing by $1-p^2$ and completing the square,

$$\left|w-\frac{p^2}{1-p^2}\right|^2=\frac{p^2}{1-p^2}+\frac{p^4}{(1-p^2)^2}=\left(\frac{p}{1-p^2}\right)^2 .$$

As the laser is tuned, $w$ traces a circle. At angle $\chi$ on it,

$$\mathrm{Re}\,w-\alpha\,\mathrm{Im}\,w=\frac{p^2+p(\cos\chi-\alpha\sin\chi)}{1-p^2}.$$

The largest value of $\cos\chi-\alpha\sin\chi$ is $\sqrt{1+\alpha^2}$. Therefore

$$F_{\max}=1+\frac{\tau_p}{\tau}+\frac{\tau_r}{\tau}\,
\frac{1+p^2+2p\sqrt{1+\alpha^2}}{2(1-p^2)} .$$

**Narrow-ring limit.** At the peak $\chi=0$, and the last fraction is $(1+p)^2/[2(1-p^2)]$. As $p\to1$, the ratio of the maximum ring part to its peak value tends to $(1+\sqrt{1+\alpha^2})/2$.

The best detuning follows from $w\approx1/(1-p-i\psi)$. With $x=\psi/(1-p)$, the quantity to maximize is proportional to $(1-\alpha x)/(1+x^2)$. Setting its derivative to zero gives $\alpha x^2-2x-\alpha=0$, whose maximizing root is

$$x=\frac{1-\sqrt{1+\alpha^2}}{\alpha}.$$

It is negative, hence red. For $\alpha=4$ it is $-0.78$ ring half-widths.

## A 1550 nm chip with a silicon-nitride ring

The following are rough typical parameters for an InP-based chip coupled to silicon nitride. The chip is 500 µm long, with group index 3.6, internal loss 10 cm$^{-1}$, $\alpha=4$ and $n_{sp}=1.8$. The cleaved facet has $R_1=0.30$ and emits 10 mW. The ring has radius 100 µm, power coupling 0.10 at each coupler and loss 0.1 dB/cm. The other passive parts return 0.45 of the power. The nitride guides have group index 2.1, and the passive path outside the ring is 2.0 mm per round trip.

The delays are $\tau=12.01$ ps, $\tau_p=14.01$ ps and $\tau_r=4.401$ ps, with $p=0.89935$. The maximum is

$$F_{\max}=1+\frac{14.01}{12.01}+\frac{4.401}{12.01}\,
\frac{1+0.8088+2(0.89935)(4.123)}{2(0.1912)}\approx11.01 .$$

It lies 2.99 GHz, or 24.0 pm, to the red of the ring peak. There $A=3.319$ and $B=6.691$. Solving the full nonlinear threshold equations with real and imaginary round-trip kicks of $\pm10^{-4}$ gives $F=11.01$ in both cases.

The reflectivity there is $R_2=0.276$, so $G=3.474$. The threshold gain is 34.90 cm$^{-1}$, of which 24.90 cm$^{-1}$ is net gain:

$$N=1.8\,\frac{34.90}{24.90}(2.474)\left(\frac1{3.474}+0.30\right)=3.67 .$$

The inner flux is $\Phi=3.344\times10^{16}$ s$^{-1}$. Hence

$$\Delta\nu_0=\frac{17(3.669)}{4\pi(12.01\times10^{-12}\,\mathrm s)^2(3.344\times10^{16}\,\mathrm s^{-1})}
\approx1.03\ \mathrm{MHz},$$
$$\Delta\nu=\frac{1029\ \mathrm{kHz}}{121.2}=8.49\ \mathrm{kHz}\quad(35.1\ \mathrm{peV}).$$

Tuning the same laser to the ring peak gives $F=5.625$ and 27.6 kHz at the same facet power. Detuning thus narrows the line by 3.25, less than the ratio of $F^2$, which is 3.83. The lower reflectivity raises the threshold and makes $N$ larger by the remaining factor, 1.18. The least total width on the red flank, 8.30 kHz, accordingly lies closer to the peak, at $-2.50$ GHz. At the mirrored blue detuning, $F=1+3.319-6.691=-2.37$, so this steady state is unstable in the slow-saturation model.

## What the intrinsic width leaves out

A shift $\delta\omega_r$ of the ring resonance acts as a kick $f=-(\rho'+i\phi'_r)\delta\omega_r$, where $\phi'_r$ is the ring part of the delay. Since the laser shift is $\delta\omega=-\dot\theta$,

$$\frac{\delta\omega}{\delta\omega_r}=\frac{\phi'_r+\alpha\rho'}{\tau F}
=\frac{F-1-\tau_p/\tau}{F}=0.803 .$$

The laser follows most of the ring's motion. For a rough waveguide core of 1.6 by 0.8 µm, thermal fluctuations at 300 K are estimated at 26.5 µK rms. With a rough index slope of $2.5\times10^{-5}$ K$^{-1}$, they move the laser by 49 kHz rms. The rms value is not itself the added width. Heat diffuses out of such a core in about 0.1 µs or less, much faster than the coherence time of about 40 µs, so the motion is largely averaged. A rough two-dimensional diffusion estimate gives a total width of about 13 to 29 kHz for thermal conductivities from 10 down to 1.4 W/(m K), against about 120 kHz if the same spread were static. The observed line is thus broader than 8.5 kHz. The derived width describes the white frequency noise well below the relaxation resonance of the carriers and the light.

Gain compression breaks the assumed link between total gain and index. For a rough compression of 0.01 and a slow relative power ripple of $10^{-4}$, the laser shifts by 8.4 kHz, again comparable with the intrinsic width. Gain dispersion is much less important: a parabolic gain of width parameter 40 nm, with the laser 5 nm from its peak, changes $F$ by about 0.005 through its slope. The delay of the gain line is counted in the chip's group index.

The estimated Kerr shift of the ring is about 2 MHz. Heating shifts it by about 40 MHz if all ring loss becomes heat and the thermal resistance is 200 K/W. Both are small beside the ring's full width of 7.68 GHz, but the operating point must still be held on the flank.

With the index held at its lasing value, the nearest cavity modes are 33.5 GHz to the red and 25.8 GHz to the blue. At that index they need 39.5 and 30.8 cm$^{-1}$ more gain. When the index follows the gain, the nearest other steady state of this ring order lies only 9.9 GHz to the red and needs 20.2 cm$^{-1}$ more gain. Other ring orders recur every 1.82 nm, and their peaks reflect more than the detuned working point. For a flat gain spectrum and constant group indices, steady states two and four orders to the blue need 3.1 and 4.7 cm$^{-1}$ less gain than the working point, so another order could take over the lasing. The example therefore assumes a coarse filter that selects one order. A second ring could serve this purpose; its slopes would add to $A$ and $B$. Ring backscattering, which can split the resonance and change both slopes, is also left out, and its effect is not estimated here. The linewidth above is therefore a model value for one ring order. The numerical output follows.

## Computed values

```
wavelength 1550 nm, photon 0.7999 eV
alpha 4.0, n_sp 1.8, facet R1 0.30
chip length 500 um, group index 3.6
internal loss 10 1/cm
facet power 10 mW, inner flux 3.344e+16 1/s
nitride group index 2.1
passive path 2.0 mm, ring radius 100 um
ring power coupling 0.10, loss 0.1 dB/cm
passive power return 0.45
delays chip, passive, ring lap: 12.01, 14.01, 4.401 ps
ring lap factor p 0.89935
ring spacing 227.2 GHz = 1.82 nm
ring full width 7.68 GHz
detuning for max F -2.991 GHz = 24.0 pm to the red
power reflectivity: peak 0.4439, detuned 0.2762
threshold gain: peak 30.16, detuned 34.90 1/cm
detuned single-pass net gain G 3.474, noise N 3.669
peak: A 4.625, B -0.000, F 5.625
detuned: A 3.319, B 6.691, F 11.010, F^2 121.2
ring part, detuned/peak 2.5572; narrow-ring limit 2.5616
F at mirrored blue detuning -2.372
linewidth, fixed mirror of same |r| 1029.2 kHz
linewidth, ring peak 27.63 kHz
linewidth, max F 8.491 kHz = 35.11 peV
peak/detuned linewidth ratio 3.254
least linewidth 8.300 kHz at -2.495 GHz
Petermann factor without internal loss 1.1366
threshold solve: F from imaginary kick 11.0099
threshold solve: F from real kick 11.0099
laser shift per ring shift: formula 0.8032, solved 0.8032
simulation fixed: F 1.000, diffusion sim/theory 0.960
simulation red: F 11.939, diffusion sim/theory 1.009
simulation blue: F 0.791, diffusion sim/theory 0.995
simulated diffusion red/fixed 0.00737
simulated diffusion blue/fixed 1.655
unstable F -0.728: growth sim 0.00236, theory 0.00239 per trip
neighbour modes -33.5, 25.8 GHz away
their extra threshold gain 39.5, 30.8 1/cm
gain-dispersion change of F, magnitude 0.0046
power at mirror 14.9 mW, in ring each way 32.0 mW
Kerr shift of ring 2.12 MHz
heating shift if all ring loss heats 42.6 MHz
ring temperature noise at 300 K: 26.5 uK rms
laser jitter from it 49.0 kHz rms
compression 0.01, power ripple 1e-04: shift 8.40 kHz
```
